# When a higher-field burst restores a fatigued hafnia capacitor

A ferroelectric capacitor has been cycled at a fixed voltage until its switched polarization has fallen by nearly half. A few pulses at a higher voltage make the missing polarization switch again. Does the capacitor then work at its normal voltage, or does it fall back as soon as the higher voltage is removed?

The answer depends on two separate facts. Switching at the higher field shows that polar material is available. Lasting recovery requires, in addition, that the treatment change the local switching thresholds. A distribution of pinned switching units with fixed thresholds explains the first fact and rules out the second. If the charge that pins a unit can relax when the unit switches, a temporary burst can have a lasting effect.

## What the fatigued film can still switch

Divide the film into small independent units, called hysterons. Each has a state $s=+1$ (up) or $s=-1$ (down), a positive intrinsic coercive field $E_c$, and a local bias field $b$ from trapped charge. With applied field $E$, a hysteron

- switches up if $E+b>E_c$;
- switches down if $E+b<-E_c$;
- otherwise keeps its state.

Let the drive be a square wave between $+E$ and $-E$. Switching up on the positive plateau requires $b>E_c-E$. Switching down on the negative plateau requires $-E+b<-E_c$, or $b<E-E_c$. Both hold when

$$
|b|<E-E_c,\qquad\text{that is,}\qquad E_c+|b|<E. \tag{1}
$$

A hysteron of volume fraction $v_i$ contributes $P_sv_is_i$ to the polarization, so reversing it changes the polarization by $2P_sv_i$. The swing between the two plateaus is therefore

$$
\Delta P(E)=2P_s\sum_{i:\;E_{c,i}+|b_i|<E}v_i, \tag{2}
$$

where the sum covers polar volume and leaves out dead volume, which switches at no field.

The numerical output labels this swing 2Pr. It equals the remanent difference if the switched hysterons keep both states at zero field, which requires $|b|<E_c$. That holds for hysterons cycling freely with $b$ near zero. It fails for many strongly biased hysterons read at high field, which switch back when the field is removed. A high-field reading of a fatigued film is thus a count of switchable volume, not of stored remanence.

## Why fixed thresholds give no lasting recovery

Suppose cycling has raised $|b|$ in some hysterons and $b$ then stays fixed. Let $E_m$ be the normal amplitude and $E_h>E_m$ the treatment amplitude. Hysterons with $E_m<E_c+|b|<E_h$ are idle at $E_m$ and switch at $E_h$.

After the treatment, equation (1) is applied again at $E_m$ with the same $E_c$ and $b$, and it selects the same hysterons as before. Take one with $b>E_m-E_c>0$ that the treatment left down. The next positive plateau returns it up, because $E_m+b>E_c$. No later negative plateau brings it down. The treatment has bought one extra reversal and no lasting gain.

A higher-field loop and a recovery experiment therefore answer different questions. The loop asks whether volume can be reached. Recovery at the old amplitude asks whether its threshold has moved back.

## How switching can release its own pinning

Now let trapped charge slowly adjust so as to stabilize the present state. While a field is applied, take

$$
\frac{db}{dt}=\frac{sB-b}{\tau}, \tag{3}
$$

where $B>0$ is the largest bias and $\tau$ the relaxation time. At zero field $b$ is taken as frozen. This is an assumption with consequences: the right side of (3) depends on the state and not on the applied field, and imprint in real films also grows at zero field. If $b$ kept relaxing during a pause, a pause comparable with $\tau$ would pin free hysterons again. The time $\tau$ is assumed to be the same at both amplitudes. If a higher field speeds up the motion of the charge, the $\tau$ in the burst and pulse limits below is its value at the treatment amplitude.

Consider a hysteron that switches on every half-cycle of length $h$, and put $r=e^{-h/\tau}$. Starting from $b$, the up half-cycle gives $b_1=B+(b-B)r$. The down half-cycle then gives

$$
\begin{aligned}
b_2&=-B+(b_1+B)r\\
&=-B+2Br+(b-B)r^2\\
&=br^2-B(1-r)^2. 
\end{aligned}\tag{4}
$$

The repeating value follows from $b_2=b=b_*$:

$$
b_*=-B\frac{(1-r)^2}{1-r^2}=-B\frac{1-r}{1+r}=-B\tanh\frac{h}{2\tau}. \tag{5}
$$

For $h\ll\tau$ this ripple is small. Subtracting the fixed point from (4) gives $b_2-b_*=r^2(b-b_*)$, so over many cycles the bias decays as $e^{-t/\tau}$ towards nearly zero.

A hysteron stuck up has $s=+1$ throughout, and (3) drives $b$ towards $+B$. One stuck down goes to $-B$. Define the margin $w=E_m-E_c$, with $w>0$. By (1), a hysteron cycles at $E_m$ if $|b|<w$ and sticks if $|b|>w$. For cycling fast enough that the ripple (5) stays well below $w$, both fates sustain themselves when

$$
E_c<E_m<E_c+B,\qquad\text{or}\qquad 0<w<B. \tag{6}
$$

The same hysteron under the same drive can be persistently free or persistently pinned. This bistability is why a temporary stimulus can have a lasting effect: it needs to carry $|b|$ below $w$, and normal cycling does the rest. If $B<w$, pinning disappears under normal cycling. If $w<0$, the hysteron cannot cycle at $E_m$ even without bias.

The events that first push hysterons into the pinned state during fatigue are taken as given here. The model explains persistence and release, not the fatigue rate.

## A burst needs enough field and enough time

Use a burst of alternating plateaus at $\pm E_h$. It reaches a fully pinned hysteron if

$$
E_h>E_c+B. \tag{7}
$$

The hysteron then switches every half-cycle, and for $h\ll\tau$ its bias falls as $|b|=Be^{-t/\tau}$. Release requires $Be^{-t/\tau}<w$, so

$$
t>\tau\ln\frac{B}{w}. \tag{8}
$$

There is no upper time limit from pinning, because alternation drives the bias towards zero. Wear sets a separate limit.

For a mean hysteron with $E_c=1.2$ MV/cm, $B=1.3$ MV/cm and $E_m=2.0$ MV/cm, the margin is $w=0.8$ MV/cm. The required field is $1.2+1.3=2.5$ MV/cm. With $\tau=100$ us, equation (8) gives $100\ln(1.3/0.8)=48.6$ us at $E_h=3.0$ MV/cm. Following the switching rule and the bias directly through half-cycles of 0.1 us also gives 48.6 us, for either sign of pinning. With half-cycles of 1 us, lasting release takes 49 or 50 us, depending on the sign.

## A one-polarity pulse can help or harm

A long positive pulse acts differently. A hysteron pinned down starts at $b=-B$. If (7) holds, the pulse switches it up, and (3) gives

$$
b(t)=B-2Be^{-t/\tau}. \tag{9}
$$

It is free on return to $E_m$ if $-w<b<w$. The lower inequality gives $2Be^{-t/\tau}<B+w$ and the upper one gives $2Be^{-t/\tau}>B-w$. Taking logarithms,

$$
\tau\ln\frac{2B}{B+w}<t<\tau\ln\frac{2B}{B-w}. \tag{10}
$$

Too short a pulse leaves the old pinning in place; too long a pulse creates pinning of the opposite sign. A hysteron already pinned up gains nothing, since the pulse favours the state it is in.

Healthy hysterons are also at risk. Starting from $b=0$, they acquire $b=B(1-e^{-t/\tau})$, which reaches $w$ at

$$
t_{\rm harm}=\tau\ln\frac{B}{B-w}. \tag{11}
$$

A pulse can release one hysteron without pinning an otherwise identical healthy one if the lower limit in (10) lies below $t_{\rm harm}$. This means $2/(B+w)<1/(B-w)$, hence $2B-2w<B+w$, or $w>B/3$.

For the mean hysteron the release window is 21.4 to 164.9 us, but healthy hysterons become pinned after 95.6 us. The harmless window is therefore about 21 to 96 us. Direct evolution reproduces all three limits to within 0.1 us when normal cycling resumes with 0.1 us plateaus, negative first. If it resumes with a positive 1 us plateau, that plateau prolongs the pulse and the limits fall by about 1 us.

Following the positive pulse by one equally long negative pulse is not equivalent to a burst. With $q=e^{-t/\tau}$ for each pulse, the hysteron first pinned down ends with

$$
b=-B+[B(1-2q)+B]q=-B(1-2q+2q^2).
$$

The bracket $1-2q+2q^2$ has its minimum, $1/2$, at $q=1/2$. Such a pair can release this hysteron only if $w>B/2$. Many short alternations have no such restriction.

## How large the recovery is in a distributed film

Real films have a spread of thresholds. Let $E_c$ and $B$ be independent normal variables with the means above and standard deviations of 0.15 MV/cm each. Initially 40% of the volume is pinned, half in each direction, and 5% is dead. The healthy fraction is 55%, and $P_s=20$ uC/cm2. The drive period is 2 us, so $h=1$ us and the ripple (5) is 0.0065 MV/cm, far below the mean margin.

Write $\mathcal P[\cdot]$ for the probability of a condition. Almost every healthy hysteron has $E_c<E_m$, so before treatment

$$
\Delta P=2P_s\{0.55+0.40\,\mathcal P[E_c+B<E_m]\}. \tag{12}
$$

The sum $E_c+B$ has mean 2.5 MV/cm and standard deviation $0.15\sqrt2=0.21$ MV/cm. About 0.9% of the pinned group lies below 2.0 MV/cm and frees itself. The swing is $40(0.55+0.40\times0.009)=22.1$ uC/cm2, against 40.0 uC/cm2 for the fresh film. A fast reading at 3.0 MV/cm reaches 99.1% of the pinned group and gives 37.9 uC/cm2. Dead volume sets the ceiling at $40\times0.95=38.0$ uC/cm2.

For a burst of duration $t$, conditions (7) and (8) must hold together. With $q=e^{-t/\tau}$, condition (8) reads $qB<E_m-E_c$, and the released part of the pinned group is

$$
G(t)=\mathcal P[E_c+B<E_h\ \text{and}\ E_c+qB<E_m]. \tag{13}
$$

After 50 us, $q=0.607$ and the mean of $E_c+qB$ is 1.99 MV/cm, almost on the boundary at 2.0 MV/cm. About half the pinned group is released, and (13) predicts 30.4 uC/cm2. Direct evolution of the population gives 30.3 uC/cm2. After 200 us the time condition is met by nearly all hysterons, the field condition limits the result, and the swing is 37.9 uC/cm2. These values are measured at $E_m$ after a further 500 us of normal cycling, so they describe recovery that outlasts the burst while cycling continues. Its survival in storage rests on the frozen bias: if (3) also acted at zero field, a pause of 100 us would cut the recovered swing to about 17 uC/cm2, and a pause of 200 us to about 2 uC/cm2.

A one-polarity pulse of 50 us gives 29.2 uC/cm2. It releases nearly all the oppositely pinned 20%, leaves the other 20% pinned, and pins a few percent of the healthy group. At 300 us the swing collapses to 0.7 uC/cm2: most of the film is now pinned in one direction. A subsequent 200 us alternating burst brings it back to 37.7 uC/cm2, so the collapse destroyed no polar volume in this model. The result is slightly below 37.9 uC/cm2 because nearly all the polar volume was pinned this time, and the 0.9% beyond the reach of $E_h$ is taken from that larger group.

## Telling pinning from destruction

The three cases below use the same 200 us burst at 3.0 MV/cm. Entries are swings in uC/cm2.

| Cause of the loss | Before, at $E_m$ | Read at $E_h$ | After, at $E_m$ |
|---|---:|---:|---:|
| Shifted thresholds, fixed | 22.1 | 37.9 | 22.1 |
| Shifted thresholds, able to relax | 22.1 | 37.9 | 37.9 |
| Destroyed polar volume | 22.0 | 22.0 | 22.0 |

The middle column separates accessible polar volume from destroyed volume. The last column separates fixed from relaxing thresholds. Neither the first column nor a high-field loop alone can do both.

Two ambiguities remain in a real film. If $E_h$ is too low to reach the pinned hysterons, they look destroyed. Conversely, a high field might create new polar phase, which this model excludes; recovery alone then does not prove that the original volume survived.

## How real devices move these numbers

The polarization, coercive field and cycling amplitude are round values in the rough range of a 10 nm hafnium-zirconium oxide capacitor. The values of $B$ and $\tau$ are model choices, not established material constants. In particular, 100 us is fast if the relevant charge is the kind that causes slow imprint. All time limits scale with $\tau$: if it were 1 s, the mean minimum burst would be about 0.49 s.

**Dielectric wear.** With a rough breakdown field of 4 MV/cm, the applied field in the burst is 75% of breakdown. This is not an assured margin: where the trapped-charge field adds to the applied one, the local field starts near $3.0+1.3=4.3$ MV/cm. If wear accelerates as $\exp(\gamma E)$ with a rough $\gamma=8$ cm/MV, the extra 1 MV/cm multiplies its rate by about 3000. Counting the applied field alone, the 200 us burst then costs as much life as 0.6 s at $E_m$, or about $3\times10^5$ normal cycles. Counting the local field of a mean pinned hysteron, it equals about 600 s at $E_m$ without bias, or about 0.04 s at $E_m$ while still pinned, so the estimate depends strongly on which field drives the wear. For slow traps this cost grows in proportion to the burst length and may decide whether recovery is worthwhile.

**Waveform.** A sine wave gives unequal times in the two states while $b$ is nonzero. The hysteron switches up at phase $\arcsin[(E_c-b)/E_h]$ and down at $\pi+\arcsin[(E_c+b)/E_h]$. Its mean state is the difference between up and down times divided by the period:

$$
\bar s=\frac1\pi\left[\arcsin\frac{E_c+b}{E_h}-\arcsin\frac{E_c-b}{E_h}\right].
$$

For positive $b$ this is positive and slows the decay. Averaging (3) gives $t=\tau\int_w^B db/(b-B\bar s)$, which is 70.8 us for the mean hysteron. Direct evolution gives 71.0 us, so a sine burst needs about 46% longer than the square one.

**Depolarization.** An unscreened gap of thickness $g$ in a film of total thickness $d$ and uniform permittivity $\varepsilon$ creates an opposing field up to $P_sg/(\varepsilon d)$. For 0.2 nm and relative permittivity 30 this is 0.15 MV/cm. This field opposes the polarization, so it helps the start of a reversal and hinders its end. As a worst case, lowering both amplitudes by the full amount reduces the result after 200 us from 37.9 to 37.2 uC/cm2. A 1 nm gap would give five times the field, close to the whole margin $w$, and independent hysterons would no longer be an adequate description.

**Origin of the bias.** With shorted electrodes the trapped-charge field averages to zero through the film. If it equals $B$ somewhere, it must be zero or negative elsewhere, so Gauss's law requires at least $\varepsilon B=3.45$ uC/cm2 of charge in a one-dimensional picture. A single sheet 2 nm from an electrode needs $\varepsilon Bd/(2\ \text{nm})=17.3$ uC/cm2. The field on its electrode side would be $-B(8/2)=-5.2$ MV/cm, beyond the rough breakdown value, unless other charge offsets it. The chosen $B$ is thus demanding, and such a simple sheet is not a satisfactory explanation of it.

**Frequency and temperature.** If switching follows Merz's law, $t_{\rm sw}=t_0e^{E_a/E}$, the coercive field varies as $1/\ln(t_{\rm sw}/t_0)$. With a rough $t_0=1$ ps, lengthening the plateau from 1 to 10 us lowers $E_c$ from 1.20 to 1.03 MV/cm. Longer plateaus in the burst therefore ease access. They ease release only if the normal drive is slowed as well, because the margin $w$ depends on $E_c$ at the normal plateau length. For a rough trap barrier of 0.5 eV, heating from 298 to 358 K shortens $\tau$ from 100 to 3.8 us. Recovery becomes faster, but so does harm from a one-polarity pulse, and the fast-cycling approximation becomes poor at a 2 us period.

**Heating.** Each cycle supplies switching work $4P_sE_hd$ per area, or 120 W/cm2 during the burst. Charging the linear dielectric with a square wave adds $4\varepsilon E_h^2d$, about 40% more. One-dimensional heat flow directly into bulk silicon then gives a rise of less than 2 K after 200 us, so heating does not explain the recovery in this example. An oxide underlayer changes this: 5 um of SiO2 gives about 7 K and thick oxide about 17 K, which for the 0.5 eV barrier shortens $\tau$ by factors of about 1.6 and 3.

## What to do with a fatigued capacitor

1. Measure the swing at $E_m$, then take one fast loop at increasing amplitudes below the safe field. Fast means a period far below $\tau$. In the example, one square loop at $E_h$ with a 100 us period already acts as a treatment and leaves 36 uC/cm2 at $E_m$, one with a 1 ms period pins the film and leaves 0.4 uC/cm2, and even a fresh film cycled at $E_m$ with a 200 us period falls to 18 uC/cm2. Subtract leakage and the linear dielectric charge, which adds $2\varepsilon E$ to the swing and grows with amplitude even in a dead film: at relative permittivity 30 it rises from 10.6 to 15.9 uC/cm2 between 2 and 3 MV/cm. A remanent reading at zero field avoids this term but misses hysterons that switch back; in the example above it would give about 27 instead of 37.9 uC/cm2. A rise of the corrected swing towards the fresh value shows accessible volume. The amplitude at which the swing levels off after this rise reaches most of that volume. A flat stretch before the rise does not count: in the example the swing is still only about 23 uC/cm2 at 2.2 MV/cm.
2. Apply a short alternating burst at that amplitude. Avoid long one-polarity pulses unless the sign of the pinning and the harmless window are known.
3. Return to $E_m$, cycle normally, and measure again. The extra reversal just after the burst must not be counted as recovery.
4. If the gain is partial, lengthen the burst in steps and stop when the gain levels off or leakage rises. If the high-field loop is full but the gain at $E_m$ stays zero, the thresholds have not come down below $E_m$ on the time scale tried. If $\tau$ does not depend on field, as assumed here, a higher field in a square burst then adds wear without speeding the release, and in a sine burst it shortens the release only modestly; if a higher field frees the charge faster, it may help, but at the price of that wear.

These rules assume that switching weakens the pinning and that the required field lies safely below breakdown. A device that meets the second condition but not the first can be read at high field, yet it will not be restored for use at its normal one. The rules also assume that the bias does not rebuild during pauses at zero field, so the swing should be measured again after a rest as long as those met in use.

## Table of computed values

```
Ps 20 uC/cm2; film 10 nm
Ec mean 1.20, sd 0.15 MV/cm
B mean 1.30, sd 0.15 MV/cm
Em 2.0, Eh 3.0, mean w 0.80 MV/cm
tau 100 us; drive period 2 us
initial pinned 40%, dead 5%
mean field to reach pinned hysteron 2.50 MV/cm
bias ripple while cycling 0.0065 MV/cm
minimum burst, formula 48.6 us
minimum burst, evolution 48.6, 48.6 us
one-polarity release window 21.4 to 164.9 us
window by evolution 21.4 to 164.8 us
healthy pinned after 95.6 us; found 95.5 us
2Pr fresh at Em 40.0 uC/cm2
2Pr fatigued at Em 22.1 uC/cm2
2Pr fatigued read at Eh 37.9 uC/cm2
2Pr ceiling with dead volume 38.0 uC/cm2
fixed thresholds: 2Pr after burst 22.1 uC/cm2
burst 50 us: 2Pr 30.3, formula 30.4 uC/cm2
burst 200 us: 2Pr 37.9, formula 37.9 uC/cm2
one-polarity 50 us: 2Pr 29.2, formula 29.2 uC/cm2
one-polarity 300 us: 2Pr 0.7, formula 0.7 uC/cm2
300 us pulse then 200 us burst: 2Pr 37.7 uC/cm2
destroyed-volume case: before 22.0 uC/cm2
destroyed: at Eh 22.0, after 22.0 uC/cm2
minimum sine burst: integral 70.8, evolution 71.0 us
relative permittivity 30; unscreened gap 0.2 nm
largest depolarizing field 0.151 MV/cm
200 us burst, fields lowered by it: 2Pr 37.2 uC/cm2
minimum trapped charge for B 3.45 uC/cm2
charge if sheet is 2 nm deep 17.3 uC/cm2
rough breakdown 4 MV/cm; Eh fraction 0.75
rough wear slope 8 cm/MV; factor 2981
200 us burst wear equals 0.60 s at Em
attempt time 1 ps; Ec for 1 us 1.20 MV/cm
Ec for 10 us by Merz law 1.03 MV/cm
trap barrier 0.5 eV; T 298 to 358 K
tau at higher temperature 3.8 us
burst power 120 W/cm2; silicon heating 1.2 K
```
